# Temperature Dependence of Fowler-Nordheim Tunnelling in a Hafnia-Based Capacitor: test program

```python
"""
Result under test: if ln T = ln T_F + w/d, the tunnelling current obeys
    J(temperature)/J(0) = x/sin(x),   x = pi*kT/d,   0 < kT < d,
    J(0) = e*m_ox*d^2*T_F/(2*pi^2*hbar^3).
T_F: transmission at the Fermi energy; d: transmission decay energy.
w = eps - y: energy seen by the barrier; eps: total energy from the Fermi level;
y = (electrode mass/oxide mass)*(transverse energy in the electrode).
Energies are in eV, lengths in nm, masses in free-electron masses.
The force in eV/nm equals the field in V/nm (1 V/nm = 10 MV/cm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import airy, expit

E_CHARGE, HBAR, M0 = const.e, const.hbar, const.m_e
K_B = const.k / const.e
H2M = HBAR**2 / (2 * M0 * E_CHARGE) * 1e18       # hbar^2/(2 m0), eV nm^2

# Rough model inputs for a hafnium-zirconium oxide capacitor
thickness, voltage = 10.0, 3.0
barrier, oxide_mass = 2.0, 0.2
electrode_mass, fermi_energy = 1.0, 5.0
force = voltage / thickness
mass_ratio = electrode_mass / oxide_mass
temperatures = [300.0, 358.15, 398.15, 500.0]


def gauss(lower, upper, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = (upper - lower) / 2
    return (upper + lower) / 2 + half * nodes, half * weights


THETA, THETA_WEIGHT = gauss(-np.pi / 2, np.pi / 2, 400)


def action(height, slope, mass, image=0.0):
    """WKB action 2*integral(kappa dx), by quadrature between turning points."""
    root = np.sqrt(height**2 - 4 * slope * image)
    left, right = (height - root) / (2 * slope), (height + root) / (2 * slope)
    half = (right - left) / 2
    x = (right + left) / 2 + half * np.sin(THETA)
    excess = np.maximum(height - slope * x - image / x, 0)
    kappa = np.sqrt(mass * excess / H2M)
    return 2 * np.sum(THETA_WEIGHT * kappa * half * np.cos(THETA))


def decay_from_action(height, slope, mass, image=0.0):
    step = 1e-3
    difference = (action(height + step, slope, mass, image)
                  - action(height - step, slope, mass, image))
    return 2 * step / difference


def decay_formula(height, slope, mass):
    return slope / (2 * np.sqrt(mass * height / H2M))


def thermal_factor(kt, decay):
    x = np.pi * kt / decay
    return x / np.sin(x)


decay = decay_formula(barrier, force, oxide_mass)
action_fermi = action(barrier, force, oxide_mass)
closed_action = 4 * np.sqrt(oxide_mass / H2M) * barrier**1.5 / (3 * force)
assert abs(action_fermi / closed_action - 1) < 1e-7
assert abs(decay_from_action(barrier, force, oxide_mass) / decay - 1) < 1e-5
trans_fermi = np.exp(-action_fermi)


# The dimensionless thermal integral, its low-temperature law and its limit
def thermal_integral(p):
    below = quad(lambda u: np.exp(p * u) / (1 + np.exp(u)), -np.inf, 0,
                 epsabs=1e-11, epsrel=1e-11)[0]
    above = quad(lambda u: np.exp((p - 1) * u) / (1 + np.exp(-u)), 0, np.inf,
                 epsabs=1e-11, epsrel=1e-11)[0]
    return below + above


for p in [0.1, 0.3, 0.5, 0.7, 0.9]:
    assert abs(thermal_integral(p) * np.sin(np.pi * p) / np.pi - 1) < 1e-7
small_p = 0.05
small_x = np.pi * small_p
series = 1 + small_x**2 / 6 + 7 * small_x**4 / 360
assert abs(small_p * thermal_integral(small_p) - series) < 1e-6


def truncated_integral(p, cutoff):
    nodes, weights = gauss(-40, cutoff, 400)
    return np.sum(weights * np.exp(p * nodes) * expit(-nodes))


assert truncated_integral(1.1, 40) > 5 * truncated_integral(1.1, 20)
assert abs(truncated_integral(0.5, 80) / truncated_integral(0.5, 40) - 1) < 1e-6

# Absolute current from the definition in k-space, including the band bottom
kt_test = K_B * temperatures[1]
kx, wx = gauss(0, np.sqrt((fermi_energy + 2.5) * electrode_mass / H2M), 700)
kp, wp = gauss(0, np.sqrt(0.6 * electrode_mass / H2M), 200)
energy_x = H2M * kx[:, None]**2 / electrode_mass
energy_p = H2M * kp[None, :]**2 / electrode_mass
energy = energy_x + energy_p - fermi_energy
linear_trans = trans_fermi * np.exp((energy - mass_ratio * energy_p) / decay)
integrand = (kx[:, None] * kp[None, :] * linear_trans
             * expit(-energy / kt_test))
k_integral = wx @ integrand @ wp
j_definition = (2 * E_CHARGE / (2 * np.pi)**3 * 2 * np.pi
                * HBAR / (electrode_mass * M0) * k_integral * 1e36 * 1e-4)
current_unit = (E_CHARGE * oxide_mass * M0 * E_CHARGE**2
                / (2 * np.pi**2 * HBAR**3) * 1e-4)   # A/cm^2 per eV^2
j_zero = current_unit * decay**2 * trans_fermi
j_formula = j_zero * thermal_factor(kt_test, decay)
assert abs(j_definition / j_formula - 1) < 1e-6

# Energy distribution: mean, variance, peak and apparent activation energy
parts = [gauss(-2.5, 0, 300), gauss(0, 3, 300)]
eps_line = np.concatenate([part[0] for part in parts])
weight_line = np.concatenate([part[1] for part in parts])
distribution = weight_line * np.exp(eps_line / decay) * expit(-eps_line / kt_test)
distribution /= distribution.sum()
mean_numeric = np.sum(distribution * eps_line)
variance_numeric = np.sum(distribution * (eps_line - mean_numeric)**2)
x_test = np.pi * kt_test / decay
mean_energy = -np.pi * kt_test / np.tan(x_test)
width_energy = np.pi * kt_test / np.sin(x_test)
assert abs(mean_numeric - mean_energy) < 1e-7
assert abs(variance_numeric / width_energy**2 - 1) < 1e-6
p_test = kt_test / decay
peak_energy = kt_test * np.log(p_test / (1 - p_test))
peak_search = minimize_scalar(
    lambda e: -(e / decay - np.logaddexp(0, e / kt_test)),
    bounds=(-0.5, 0.5), method="bounded", options={"xatol": 1e-9})
assert abs(peak_search.x - peak_energy) < 1e-6


def log_energy_integral(beta):
    return np.log(thermal_integral(1 / (beta * decay)) / beta)


beta_test, beta_step = 1 / kt_test, 0.01
activation_numeric = -(log_energy_integral(beta_test + beta_step)
                       - log_energy_integral(beta_test - beta_step)) / (2 * beta_step)
activation = kt_test * (1 - x_test / np.tan(x_test))
assert abs(activation_numeric - activation) < 1e-5


# Currents from transmissions with no expansion of the exponent
def make_grid(count):
    edges = [-4.0, -1.0, 0.0, 2.0, 4.0]
    pieces = [gauss(a, b, count) for a, b in zip(edges[:-1], edges[1:])]
    eps = np.concatenate([piece[0] for piece in pieces])
    weight = np.concatenate([piece[1] for piece in pieces])
    y, y_weight = gauss(0, 20 * decay, count // 2)
    return eps, weight, y, y_weight


def wkb_transmission(eps, y):
    height = barrier - eps + y
    entry = np.maximum(height, 0)**1.5
    leaving = np.maximum(height - voltage, 0)**1.5
    return np.exp(-4 * np.sqrt(oxide_mass / H2M) / (3 * force)
                  * (entry - leaving))


def airy_transmission(eps, y, coherent=False):
    """Wave-matched transmission; coherent=True adds collector reflection."""
    length = (H2M / (oxide_mass * force))**(1 / 3)
    z0 = (barrier - eps + y) / (force * length)
    ai, aip, bi, bip = airy(z0)
    transverse = y / mass_ratio
    k_left = np.sqrt(electrode_mass * (fermi_energy + eps - transverse) / H2M)
    if coherent:
        k_right = np.sqrt(electrode_mass
                          * (fermi_energy + voltage + eps - transverse) / H2M)
        al, alp, bl, blp = airy(z0 - thickness / length)
        slope = -1j * length * oxide_mass * k_right / electrode_mass
        coef_a = np.pi * (blp - bl * slope)
        coef_b = np.pi * (al * slope - alp)
        flux = k_right / electrode_mass
    else:
        coef_a, coef_b = 1j, 1.0
        flux = 1 / (np.pi * oxide_mass * length)
    psi = coef_a * ai + coef_b * bi
    psi_slope = -(coef_a * aip + coef_b * bip) / (length * oxide_mass)
    incident = (psi + psi_slope * electrode_mass / (1j * k_left)) / 2
    return flux / (np.abs(incident)**2 * k_left / electrode_mass)


# Check the wave matching by direct integration from collector to emitter
k_in = np.sqrt(electrode_mass * fermi_energy / H2M)
k_out = np.sqrt(electrode_mass * (fermi_energy + voltage) / H2M)
wave = solve_ivp(
    lambda x, state: [state[1],
                      oxide_mass * (barrier - force * x) / H2M * state[0]],
    [thickness, 0],
    np.array([1, 1j * k_out * oxide_mass / electrode_mass], dtype=complex),
    method="DOP853", rtol=1e-10, atol=1e-10)
amplitude = (wave.y[0, -1] + wave.y[1, -1] * electrode_mass
             / (oxide_mass * 1j * k_in)) / 2
trans_ode = k_out / k_in / abs(amplitude)**2
trans_coherent = airy_transmission(0.0, 0.0, True)
assert abs(trans_ode / trans_coherent - 1) < 1e-6


def integrate_current(trans, grid, kt, shift=0.0):
    eps, weight, _, y_weight = grid
    occupation = (eps < 0) if kt == 0 else expit(-(eps + shift) / kt)
    return np.sum(weight * occupation * (trans @ y_weight))


grid = make_grid(120)
eps_2d, y_2d = grid[0][:, None], grid[2][None, :]
trans_wkb = wkb_transmission(eps_2d, y_2d)
trans_airy = airy_transmission(eps_2d, y_2d)
trans_reflect = airy_transmission(eps_2d, y_2d, True)


def current_ratio(trans, kt, used_grid=grid):
    return (integrate_current(trans, used_grid, kt)
            / integrate_current(trans, used_grid, 0))


coarse = make_grid(60)
coarse_trans = wkb_transmission(coarse[0][:, None], coarse[2][None, :])
grid_shift = max(abs(current_ratio(coarse_trans, K_B * t, coarse)
                     / current_ratio(trans_wkb, K_B * t) - 1)
                 for t in temperatures)
assert grid_shift < 1e-3


def second_moment(kt):
    x = np.pi * kt / decay
    return decay**2 * (x**2 * (1 / np.sin(x)**2 + 1 / np.tan(x)**2)
                       + 2 * x / np.tan(x) + 2)


linear_grid = np.exp((eps_2d - y_2d) / decay)
moment_numeric = (integrate_current(linear_grid * (eps_2d - y_2d)**2, grid, kt_test)
                  / integrate_current(linear_grid, grid, kt_test))
assert abs(moment_numeric / second_moment(kt_test) - 1) < 1e-5

curvature = 1 / (4 * barrier * decay)
airy_step = 1e-3
decay_airy = 2 * airy_step / np.log(airy_transmission(airy_step, 0.0)
                                    / airy_transmission(-airy_step, 0.0))
assert abs(decay_airy / decay - 1) < 0.03
rows = []
for temperature in temperatures:
    kt = K_B * temperature
    factor = thermal_factor(kt, decay)
    corrected = (factor * (1 - curvature * second_moment(kt))
                 / (1 - 6 * curvature * decay**2))
    full = current_ratio(trans_wkb, kt)
    matched = current_ratio(trans_airy, kt)
    rows.append((temperature, kt, factor, corrected, full, matched))
# Tolerances allow for the omitted second-order curvature, which grows with kT
for row, tolerance in zip(rows[:3], [0.01, 0.01, 0.03]):
    assert abs(row[3] / row[4] - 1) < tolerance
for row, tolerance in zip(rows[:3], [0.05, 0.05, 0.10]):
    assert abs(row[5] / thermal_factor(row[1], decay_airy) - 1) < tolerance
assert rows[3][2] > 1.1 * rows[3][4]
reverse_fraction = (integrate_current(trans_wkb, grid, kt_test, voltage)
                    / integrate_current(trans_wkb, grid, kt_test))
assert reverse_fraction < 1e-10

# Sizes of neglected effects, with rough assumed inputs
optical_permittivity = 4.0
image = E_CHARGE / (16 * np.pi * const.epsilon_0 * optical_permittivity) * 1e9
decay_image = decay_from_action(barrier, force, oxide_mass, image)
image_gain = np.exp(action_fermi - action(barrier, force, oxide_mass, image))
other_mass = 0.3
decay_mass = decay_formula(barrier, force, other_mass)
barrier_drift = 1e-4
drift = barrier_drift * (temperatures[1] - temperatures[0])
drift_gain = np.exp(action_fermi - action(barrier - drift, force, oxide_mass))
unscreened, permittivity = 1.0, 30.0
field_change = unscreened * 1e-2 / (const.epsilon_0 * permittivity) * 1e-9
decay_polar = decay_formula(barrier, force - field_change, oxide_mass)
polar_gain = np.exp(action_fermi - action(barrier, force - field_change, oxide_mass))
trap_density, attempt_rate = 1e12, 1e13
j_trap = E_CHARGE * trap_density * attempt_rate * np.exp(-action_fermi / 2)
breakdown_field = 4.0

print(f"Film thickness: {thickness:.1f} nm; voltage: {voltage:.1f} V")
print(f"Field: {10 * force:.2f} MV/cm")
print(f"Barrier: {barrier:.2f} eV; electrode Fermi energy: {fermi_energy:.1f} eV")
print(f"Masses: oxide {oxide_mass:.2f}, electrode {electrode_mass:.2f} m0")
print(f"Tunnelling distance at Fermi energy: {barrier / force:.3f} nm")
print(f"WKB action at Fermi energy: {action_fermi:.3f} (dimensionless)")
print(f"WKB transmission at Fermi energy: {trans_fermi:.3e}")
print(f"Decay energy d: {decay:.5f} eV = {decay / const.value('Hartree energy in eV'):.6f} hartree")
print(f"Divergence temperature d/k: {decay / K_B:.1f} K")
print(f"Peak crosses Fermi level at d/(2k): {decay / (2 * K_B):.1f} K")
print(f"Zero-temperature current, linear model: {j_zero:.3e} A/cm2")
for temperature, kt, factor, corrected, full, matched in rows:
    print(f"{temperature:.2f} K: kT {kt:.5f} eV, x {np.pi * kt / decay:.4f}, x/sin x {factor:.4f}")
    print(f"  linear-model current: {j_zero * factor:.3e} A/cm2")
    if temperature < 450:
        print(f"  ratio with first-order curvature: {corrected:.4f}")
    print(f"  J(T)/J(0): full WKB {full:.4f}, Airy {matched:.4f}")
print(f"Current ratio 358.15 K/300 K, linear: {rows[1][2] / rows[0][2]:.4f}")
print(f"300 K factor from 1+x^2/6 alone: {1 + (np.pi * rows[0][1] / decay)**2 / 6:.4f}")
print(f"358.15 K energy mean {mean_energy:.4f}, std. deviation {width_energy:.4f} eV")
print(f"358.15 K energy peak {peak_energy:.4f}, Arrhenius energy {activation:.4f} eV")
print(f"k-space/closed-form current at 358.15 K: {j_definition / j_formula:.9f}")
print(f"Largest relative shift on halving quadrature: {grid_shift:.1e}")
print(f"Full/linear WKB current at zero temperature: {current_unit * integrate_current(trans_wkb, grid, 0) / j_zero:.4f}")
print(f"Airy transmission {airy_transmission(0.0, 0.0):.3e}; decay energy {decay_airy:.5f} eV")
print(f"Reverse/forward current at 358.15 K: {reverse_fraction:.1e}")
print(f"Coherent collector reflection: J(358.15 K)/J(0) {current_ratio(trans_reflect, kt_test):.4f}")
print(f"Image force, optical permittivity {optical_permittivity:.1f}: transmission x {image_gain:.3f}")
print(f"  decay energy {decay_image:.5f} eV, 358.15 K factor {thermal_factor(kt_test, decay_image):.4f}")
print(f"Oxide mass {other_mass:.2f} m0: d {decay_mass:.5f} eV, 358.15 K factor {thermal_factor(kt_test, decay_mass):.4f}")
print(f"Barrier drift {barrier_drift:.1e} eV/K, 300 to 358.15 K: transmission x {drift_gain:.4f}")
print(f"Barrier height held fixed, unscreened polarization {unscreened:.1f} uC/cm2, permittivity {permittivity:.0f}")
print(f"  field reduction {10 * field_change:.3f} MV/cm, transmission x {polar_gain:.4f}")
print(f"  decay energy {decay_polar:.5f} eV, 358.15 K factor {thermal_factor(kt_test, decay_polar):.4f}")
print(f"Trap inputs: {trap_density:.1e} cm^-2, {attempt_rate:.1e} s^-1")
print(f"  trap-assisted estimate {j_trap:.2e} A/cm2; ratio to linear-model current at 358.15 K {j_trap / j_formula:.1e}")
print(f"Rough breakdown field {breakdown_field:.1f} MV/cm; used fraction {10 * force / breakdown_field:.2f}")
print("all tests passed")
```

Output:

```
Film thickness: 10.0 nm; voltage: 3.0 V
Field: 3.00 MV/cm
Barrier: 2.00 eV; electrode Fermi energy: 5.0 eV
Masses: oxide 0.20, electrode 1.00 m0
Tunnelling distance at Fermi energy: 6.667 nm
WKB action at Fermi energy: 28.802 (dimensionless)
WKB transmission at Fermi energy: 3.102e-13
Decay energy d: 0.04629 eV = 0.001701 hartree
Divergence temperature d/k: 537.2 K
Peak crosses Fermi level at d/(2k): 268.6 K
Zero-temperature current, linear model: 2.152e-06 A/cm2
300.00 K: kT 0.02585 eV, x 1.7544, x/sin x 1.7844
  linear-model current: 3.839e-06 A/cm2
  ratio with first-order curvature: 1.7989
  J(T)/J(0): full WKB 1.7975, Airy 1.8103
358.15 K: kT 0.03086 eV, x 2.0944, x/sin x 2.4185
  linear-model current: 5.204e-06 A/cm2
  ratio with first-order curvature: 2.4055
  J(T)/J(0): full WKB 2.4084, Airy 2.4354
398.15 K: kT 0.03431 eV, x 2.3283, x/sin x 3.2048
  linear-model current: 6.896e-06 A/cm2
  ratio with first-order curvature: 3.0757
  J(T)/J(0): full WKB 3.1087, Airy 3.1557
500.00 K: kT 0.04309 eV, x 2.9240, x/sin x 13.5413
  linear-model current: 2.914e-05 A/cm2
  J(T)/J(0): full WKB 7.8972, Airy 8.1371
Current ratio 358.15 K/300 K, linear: 1.3554
300 K factor from 1+x^2/6 alone: 1.5130
358.15 K energy mean 0.0560, std. deviation 0.1120 eV
358.15 K energy peak 0.0214, Arrhenius energy 0.0682 eV
k-space/closed-form current at 358.15 K: 1.000000000
Largest relative shift on halving quadrature: 9.1e-15
Full/linear WKB current at zero temperature: 0.9676
Airy transmission 5.884e-13; decay energy 0.04604 eV
Reverse/forward current at 358.15 K: 6.4e-25
Coherent collector reflection: J(358.15 K)/J(0) 2.8254
Image force, optical permittivity 4.0: transmission x 3.599
  decay energy 0.04592 eV, 358.15 K factor 2.4628
Oxide mass 0.30 m0: d 0.03780 eV, 358.15 K factor 4.7062
Barrier drift 1.0e-04 eV/K, 300 to 358.15 K: transmission x 1.1337
Barrier height held fixed, unscreened polarization 1.0 uC/cm2, permittivity 30
  field reduction 0.376 MV/cm, transmission x 0.0160
  decay energy 0.04048 eV, 358.15 K factor 3.5264
Trap inputs: 1.0e+12 cm^-2, 1.0e+13 s^-1
  trap-assisted estimate 8.92e-01 A/cm2; ratio to linear-model current at 358.15 K 1.7e+05
Rough breakdown field 4.0 MV/cm; used fraction 0.75
all tests passed
```
